# Diffuse-layer potential for a ferroelectric surface in salt water: a numerical check

```python
"""Diffuse-layer potential that compensates a ferroelectric's bound charge.

Result under test (Gouy-Chapman, monovalent salt, flat surface):
    psi_d = (2 kT/e) asinh( P / sqrt(8 eps n0 kT) )
P: polarization toward the liquid = positive bound surface charge (C/m^2)
eps: permittivity of water; n0: bulk number density of each ion (1/m^3)
u = e psi/kT: reduced potential; x: distance from the surface (nm)
The ionic charge per area is -P when the field in the film is zero.
The closed forms are compared with numerical boundary-value solutions.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0, N_A
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq

# Inputs; material parameters are rough typical values
P = 0.10
temperature = 298.0
molar = 0.10
eps_r = 78.4
ion_diameter = 0.70e-9
compact_thickness = 0.35e-9
compact_eps_r = 10.0
saturation_b = 1.41e-8      # m/V, field coefficient of water
optical_eps_r = 1.33**2
film_thickness = 100e-9
film_eps_r = 10.0

kT = k * temperature
VT = kT / e
eps = eps_r * epsilon_0
n0 = molar * 1000 * N_A


def diffuse_potential(charge, permittivity=eps):
    scale = np.sqrt(8 * permittivity * n0 * kT)
    return 2 * VT * np.arcsinh(charge / scale)


def solve_layer(wall_field, crowding=0.0, saturating=False):
    """Solve Poisson's equation with ions; wall_field in V/m, x in nm."""
    source = 2 * e * n0 / (eps * VT) * 1e-18
    wall_slope = -wall_field / VT * 1e-9

    def relative_permittivity_slope(field):
        # (dD/dE)/eps for Langevin-type orientation of water dipoles
        z = np.abs(saturation_b * field)
        safe = np.clip(z, 1e-2, 50.0)
        slope = np.where(z < 1e-2, 1 / 3 - z**2 / 15,
                         1 / safe**2 - 1 / np.sinh(safe)**2)
        return (optical_eps_r + 3 * (eps_r - optical_eps_r) * slope) / eps_r

    def equations(x, y):
        u, slope = y
        curvature = source * np.sinh(u)
        curvature = curvature / (1 + 2 * crowding * np.sinh(u / 2)**2)
        if saturating:
            field = -slope * VT * 1e9
            curvature = curvature / relative_permittivity_slope(field)
        return np.vstack((slope, curvature))

    def boundaries(left, right):
        return np.array([left[1] - wall_slope, right[0]])

    mesh = 15 * np.linspace(0, 1, 400)**2
    amplitude = np.clip(-wall_slope, -3, 3)
    guess = amplitude * np.exp(-mesh)
    result = solve_bvp(equations, boundaries, mesh,
                       np.vstack((guess, -guess)), tol=1e-7, max_nodes=20000)
    assert result.success, result.message
    return result.sol


# Main result against the numerical solution, for both signs of P
psi = diffuse_potential(P)
u0 = psi / VT
wall_field = P / eps
layer = solve_layer(wall_field)
psi_numeric = VT * layer(0.0)[0]
assert abs(psi_numeric / psi - 1) < 1e-5
psi_reversed = VT * solve_layer(-wall_field)(0.0)[0]
assert abs(psi_reversed / diffuse_potential(-P) - 1) < 1e-5
assert psi > 0 > psi_reversed

# Potential profile
debye = np.sqrt(eps * kT / (2 * e**2 * n0))
for x in (0.2, 0.5, 1.0, 2.0):
    profile = 4 * np.arctanh(np.tanh(u0 / 4) * np.exp(-x * 1e-9 / debye))
    assert abs(layer(x)[0] / profile - 1) < 1e-4


# Ionic charge by quadrature of the numerical ion densities
def ionic_charge(x_end):
    def density(x):
        u = layer(x)[0]
        return e * n0 * (np.exp(-u) - np.exp(u)) * 1e-9
    return quad(density, 0, x_end, limit=300, epsabs=1e-10)[0]


total_charge = ionic_charge(2.0) + quad(
    lambda x: -2 * e * n0 * np.sinh(layer(x)[0]) * 1e-9,
    2.0, 15.0, limit=300, epsabs=1e-10)[0]
assert abs(total_charge / -P - 1) < 1e-5
u_half = 2 * np.arcsinh(np.sinh(u0 / 2) / 2)
x_half = debye * np.log(np.tanh(u0 / 4) / np.tanh(u_half / 4))
assert abs(ionic_charge(x_half * 1e9) / (-P / 2) - 1) < 1e-5

# Linear theory holds for small charge and overestimates for this charge
psi_linear = P * debye / eps
small = 0.001
small_numeric = VT * solve_layer(small / eps)(0.0)[0]
assert abs(small_numeric / (small * debye / eps) - 1) < 3e-4
assert psi_linear > 1.2 * psi_numeric

# Finite ion size in a lattice model, at most one ion per diameter cubed;
# hard spheres of the same diameter give a larger shift
crowding = 2 * ion_diameter**3 * n0
exponent = crowding * P**2 / (4 * eps * n0 * kT)
psi_steric = 2 * VT * np.arcsinh(np.sqrt(np.expm1(exponent) / (2 * crowding)))
steric_numeric = VT * solve_layer(wall_field, crowding)(0.0)[0]
assert abs(steric_numeric / psi_steric - 1) < 1e-5


# Dielectric saturation: field work equals osmotic pressure at the wall
# The shift depends strongly on saturation_b: 0.8e-8 m/V gives about 1 mV
def displacement(field):
    z = saturation_b * field
    langevin = 1 / np.tanh(z) - 1 / z
    orientation = 3 * (eps_r - optical_eps_r) / saturation_b * langevin
    return epsilon_0 * (optical_eps_r * field + orientation)


saturated_field = brentq(lambda f: displacement(f) - P, 1e7, 2e9)
field_work = P * saturated_field - quad(displacement, 0, saturated_field)[0]
psi_saturated = VT * np.arccosh(1 + field_work / (2 * n0 * kT))
saturated_numeric = VT * solve_layer(saturated_field, saturating=True)(0.0)[0]
assert abs(saturated_numeric / psi_saturated - 1) < 1e-5
wall_eps_r = P / (epsilon_0 * saturated_field)
psi_half_eps = diffuse_potential(P, eps / 2)

# Compact layer and a shorted cell
compact_capacitance = epsilon_0 * compact_eps_r / compact_thickness
compact_drop = P / compact_capacitance
total_drop = psi + compact_drop
film_capacitance = epsilon_0 * film_eps_r / film_thickness
missing = film_capacitance * total_drop


def short_circuit_balance(charge):
    drop = diffuse_potential(charge) + charge / compact_capacitance
    return P - film_capacitance * drop - charge


shorted_charge = brentq(short_circuit_balance, 0, P, xtol=1e-14)
# The estimate neglects the small change of the drop with charge
assert abs(missing / (P - shorted_charge) - 1) < 0.01
shorted_drop = (diffuse_potential(shorted_charge)
                + shorted_charge / compact_capacitance)

# Strength of ion correlations
bjerrum = e**2 / (4 * np.pi * eps * kT)
gouy_chapman = 2 * eps * kT / (e * P)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Polarization P", P, "C/m^2")
show("Temperature", temperature, "K")
show("Salt concentration", molar, "mol/L")
show("Relative permittivity of water (rough)", eps_r, "")
show("Ion number density n0", n0, "1/m^3")
show("Thermal voltage kT/e", VT * 1e3, "mV")
show("Charge scale sqrt(8 eps n0 kT)", np.sqrt(8*eps*n0*kT), "C/m^2")
show("P divided by charge scale", np.sinh(u0 / 2), "")
show("asinh of that ratio", u0 / 2, "")
show("Reduced wall potential u0", u0, "")
show("Diffuse potential, formula", psi * 1e3, "mV", 5)
show("Diffuse potential, numerical", psi_numeric * 1e3, "mV", 5)
show("Diffuse potential, reversed P", psi_reversed * 1e3, "mV", 5)
show("Diffuse potential, atomic units", psi / 27.211386245988, "Eh/e")
show("Integrated ionic charge", total_charge, "C/m^2", 5)
show("Debye length", debye * 1e9, "nm")
show("Linear-theory potential", psi_linear * 1e3, "mV")
show("Distance holding half the charge", x_half * 1e9, "nm")
show("Field in water at wall", wall_field * 1e-8, "MV/cm")
show("Counterion concentration at wall", molar * np.exp(u0), "mol/L")
show("Hydrated ion diameter (rough)", ion_diameter * 1e9, "nm")
show("Crowding parameter nu", crowding, "")
show("Lattice-model maximum concentration", 1/(ion_diameter**3*N_A*1000), "mol/L")
show("Potential with finite ions, lattice model", psi_steric * 1e3, "mV")
show("Shift from finite ions, lattice model", (psi_steric - psi) * 1e3, "mV", 3)
show("Saturation coefficient (rough)", saturation_b, "m/V")
show("Optical relative permittivity", optical_eps_r, "")
show("Saturated wall field", saturated_field * 1e-8, "MV/cm")
show("Saturated wall permittivity D/(eps0 E)", wall_eps_r, "", 3)
show("Potential with saturation", psi_saturated * 1e3, "mV")
show("Shift from saturation", (psi_saturated - psi) * 1e3, "mV", 3)
show("Potential with halved permittivity", psi_half_eps * 1e3, "mV")
show("Shift from halved permittivity", (psi_half_eps-psi)*1e3, "mV", 3)
show("Compact-layer thickness (rough)", compact_thickness * 1e9, "nm")
show("Compact-layer permittivity (rough)", compact_eps_r, "")
show("Compact-layer drop", compact_drop * 1e3, "mV")
show("Total drop, compact plus diffuse", total_drop * 1e3, "mV")
show("Bjerrum length", bjerrum * 1e9, "nm")
show("Gouy-Chapman length", gouy_chapman * 1e9, "nm")
show("Correlation ratio of these lengths", bjerrum / gouy_chapman, "")
show("Film thickness", film_thickness * 1e9, "nm")
show("Film relative permittivity (rough)", film_eps_r, "")
show("Shorted-cell missing charge, estimate", missing, "C/m^2")
show("Shorted-cell missing charge, solved", P-shorted_charge, "C/m^2")
show("Shorted-cell missing fraction", 100*(1-shorted_charge/P), "%", 3)
show("Shorted-cell depolarizing field",
     shorted_drop / film_thickness * 1e-8, "MV/cm", 3)
print("PASS")
```

Output:

```
Polarization P: 0.1 C/m^2
Temperature: 298 K
Salt concentration: 0.1 mol/L
Relative permittivity of water (rough): 78.4
Ion number density n0: 6.022e+25 1/m^3
Thermal voltage kT/e: 25.68 mV
Charge scale sqrt(8 eps n0 kT): 0.03709 C/m^2
P divided by charge scale: 2.696
asinh of that ratio: 1.718
Reduced wall potential u0: 3.435
Diffuse potential, formula: 88.215 mV
Diffuse potential, numerical: 88.215 mV
Diffuse potential, reversed P: -88.215 mV
Diffuse potential, atomic units: 0.003242 Eh/e
Integrated ionic charge: -0.1 C/m^2
Debye length: 0.9611 nm
Linear-theory potential: 138.5 mV
Distance holding half the charge: 0.3111 nm
Field in water at wall: 1.441 MV/cm
Counterion concentration at wall: 3.104 mol/L
Hydrated ion diameter (rough): 0.7 nm
Crowding parameter nu: 0.04131
Lattice-model maximum concentration: 4.841 mol/L
Potential with finite ions, lattice model: 95.87 mV
Shift from finite ions, lattice model: 7.66 mV
Saturation coefficient (rough): 1.41e-08 m/V
Optical relative permittivity: 1.769
Saturated wall field: 2.115 MV/cm
Saturated wall permittivity D/(eps0 E): 53.4
Potential with saturation: 92.44 mV
Shift from saturation: 4.23 mV
Potential with halved permittivity: 105.2 mV
Shift from halved permittivity: 17 mV
Compact-layer thickness (rough): 0.35 nm
Compact-layer permittivity (rough): 10
Compact-layer drop: 395.3 mV
Total drop, compact plus diffuse: 483.5 mV
Bjerrum length: 0.7152 nm
Gouy-Chapman length: 0.3565 nm
Correlation ratio of these lengths: 2.006
Film thickness: 100 nm
Film relative permittivity (rough): 10
Shorted-cell missing charge, estimate: 0.0004281 C/m^2
Shorted-cell missing charge, solved: 0.0004264 C/m^2
Shorted-cell missing fraction: 0.426 %
Shorted-cell depolarizing field: 0.0482 MV/cm
PASS
```
